# Spin-Orbit Matrix Elements Between Multiplets from One Reduced Triplet Density

## Symmetry fixes the form

A one-electron spin-orbit operator is a scalar product of an orbital vector and an electron-spin vector. A rotation of the spins alone leaves the orbital vector untouched and turns the spin vector as an object of angular momentum one. Acting on a multiplet of spin $S$, the spin-orbit operator can therefore reach only the spins found in the product of $1$ and $S$: $S+1$, $S$ and $S-1$ for $S\ge 1$; $3/2$ and $1/2$ for $S=1/2$; and $1$ for $S=0$. Each occurs once.

Hence the $(2S'+1)(2S+1)$ elements between two multiplets contain only three unknown numbers, complex in general, the components of a vector $\mathbf V$. The dependence on the magnetic quantum numbers $M$ and $M'$ is geometry. It remains to find that geometry, with its signs, and to obtain $\mathbf V$ from one density matrix.

## The operator and its spherical components

Let $p,q$ label orthonormal spatial orbitals and $\sigma,\tau$ the spins $\alpha,\beta$. The Hamiltonian term is

$$H=\sum_{k=x,y,z}\sum_{pq}h^k_{pq}s^k_{pq},\qquad s^k_{pq}=\tfrac12\sum_{\sigma\tau}(\sigma^k)_{\sigma\tau}a^\dagger_{p\sigma}a_{q\tau},\tag{1}$$

where $\sigma^k$ are the Pauli matrices and each $h^k$ is a Hermitian matrix. This form covers one-electron operators and mean-field operators built from a spin-averaged density; a spin-polarized density adds a spin-free term that (1) does not contain. Define $s^+_{pq}=a^\dagger_{p\alpha}a_{q\beta}$, $s^-_{pq}=a^\dagger_{p\beta}a_{q\alpha}$ and

$$s^{\pm1}_{pq}=\mp\frac{s^\pm_{pq}}{\sqrt2},\quad s^0_{pq}=s^z_{pq},\quad h^{\pm1}=\mp\frac{h^x\pm ih^y}{\sqrt2},\quad h^0=h^z.\tag{2}$$

The transverse part of (1) is, for each $pq$,

$$h^xs^x+h^ys^y=\tfrac12(h^x-ih^y)s^++\tfrac12(h^x+ih^y)s^-.$$

By (2), $h^x-ih^y=\sqrt2\,h^{-1}$ and $s^+=-\sqrt2\,s^{1}$, so the first term is $-h^{-1}s^{1}$. Likewise $h^x+ih^y=-\sqrt2\,h^{1}$ and $s^-=\sqrt2\,s^{-1}$, so the second is $-h^{1}s^{-1}$. Therefore

$$H=\sum_{m=-1}^{1}(-1)^m\sum_{pq}h^{-m}_{pq}s^m_{pq}.\tag{3}$$

To find how $s^m_{pq}$ behaves under spin rotations, write $s(A)_{pq}=\sum_{\sigma\tau}A_{\sigma\tau}a^\dagger_{p\sigma}a_{q\tau}$ for any $2\times2$ matrix $A$, and $S(B)=\sum_r s(B)_{rr}$ for the corresponding total operator. The anticommutation rules give

$$[a^\dagger_Pa_Q,a^\dagger_Ra_T]=\delta_{QR}a^\dagger_Pa_T-\delta_{PT}a^\dagger_Ra_Q .$$

Inserted into $[S(B),s(A)_{pq}]$, the first term produces the matrix product $BA$ and the second $AB$, so

$$[S(B),s(A)_{pq}]=s([B,A])_{pq}.\tag{4}$$

Only $2\times2$ algebra is left. With $\sigma^\pm=(\sigma^x\pm i\sigma^y)/2$, the matrices of $s^1,s^0,s^{-1}$ are $-\sigma^+/\sqrt2$, $\sigma^z/2$ and $\sigma^-/\sqrt2$. From $[\sigma^z/2,\sigma^\pm]=\pm\sigma^\pm$ and $[\sigma^+,\sigma^-]=\sigma^z$ one finds

$$[S_z,s^m_{pq}]=m\,s^m_{pq},\qquad [S_\pm,s^m_{pq}]=c_\pm(1,m)\,s^{m\pm1}_{pq},\tag{5}$$

$$c_\pm(j,m)=\sqrt{j(j+1)-m(m\pm1)}=\sqrt{(j\mp m)(j\pm m+1)}.\tag{6}$$

For example, $[\sigma^+,\sigma^z/2]=-\sigma^+$, which is $\sqrt2$ times the matrix of $s^1$.

## The Wigner-Eckart theorem

The multiplets are eigenfunctions of $S^2$, and their components obey $S_\pm|SM\rangle=c_\pm(S,M)|S,M\pm1\rangle$ with the positive roots (6). This phase condition matters. Components found by separate diagonalizations carry unrelated phases, and the formulas below for individual elements then do not apply until the phases are aligned; sums of squared moduli are unaffected.

Let $|M)|m)$ be the product states of an abstract spin $S$ and an abstract spin $1$, and let

$$|KN)=\sum_{Mm}\langle SM;1m|KN\rangle\,|M)|m)$$

be their coupled states. The Clebsch-Gordan coefficients are real, form an orthogonal matrix, and have the sign fixed by $\langle SS;1\,K{-}S|KK\rangle>0$. With the same coefficients, form the many-electron vectors

$$|K,N\rangle_{pq}=\sum_{Mm}\langle SM;1m|KN\rangle\,s^m_{pq}|SM\rangle.\tag{7}$$

By (5),

$$S_\pm s^m_{pq}|SM\rangle=c_\pm(1,m)s^{m\pm1}_{pq}|SM\rangle+c_\pm(S,M)s^m_{pq}|S,M\pm1\rangle .$$

This is how the summed ladder operator acts on $|M)|m)$. The vectors (7) thus transform as a multiplet of spin $K$, though they need not be normalized and may vanish. Since $S^2$ and $S_z$ are Hermitian, $\langle S'M'|K,N\rangle_{pq}$ vanishes unless $K=S'$ and $N=M'$. The surviving overlap does not depend on $M'$: evaluating $\langle S',M'{+}1|S_+|S',M'\rangle_{pq}$ to the right and to the left gives

$$c_+(S',M')\langle S',M'{+}1|S',M'{+}1\rangle_{pq}=c_+(S',M')\langle S'M'|S',M'\rangle_{pq}.$$

Call the common value $u_{pq}$. Orthogonality inverts (7) to $s^m_{pq}|SM\rangle=\sum_{KN}\langle SM;1m|KN\rangle|K,N\rangle_{pq}$, and so

$$\langle S'M'|s^m_{pq}|SM\rangle=\langle SM;1m|S'M'\rangle\,u_{pq}.\tag{8}$$

The matrix $u$ is the reduced triplet transition density, "triplet" referring to the rank of the operator and not to the states. In this convention no factor $\sqrt{2S'+1}$ is split off. There is one such matrix for each pair of multiplets.

## The coefficients and the reversed transition

Write $C_m(S,M;S')=\langle SM;1m|S',M{+}m\rangle$.

**Case $S'=S+1$.** Let $a_m(N)$ be the coefficient of $|N-m)|m)$ in $|S{+}1,N)$. Apply the lowering operator to $|S{+}1,N{+}1)$ and project on $|N-1)|1)$. Lowering the spin 1 cannot produce $m=1$, so

$$c_-(S{+}1,N{+}1)\,a_1(N)=c_-(S,N)\,a_1(N{+}1),\qquad \frac{a_1(N)^2}{a_1(N{+}1)^2}=\frac{S+N}{S+N+2}.$$

Since $a_1(S+1)=1$, the product of these ratios telescopes to $a_1(N)^2=(S+N)(S+N+1)/[(2S+1)(2S+2)]$. Raising from the bottom state gives $a_{-1}(N)^2$ as the same expression with $N\to-N$. Normalization yields

$$a_0(N)^2=1-a_1^2-a_{-1}^2=\frac{(S+1)^2-N^2}{(2S+1)(S+1)}.$$

All signs are positive, because lowering from the top introduces only positive factors. With $N=M+m$,

$$C_0=\sqrt{\frac{(S+1)^2-M^2}{(2S+1)(S+1)}},\quad C_{\pm1}=\sqrt{\frac{(S\pm M+1)(S\pm M+2)}{(2S+1)(2S+2)}}.\tag{9}$$

**Case $S'=S>0$.** The total spin $\sum_p s^m_{pp}$ obeys (8) within one multiplet, and its elements are $M$ for $m=0$ and $\mp c_\pm(S,M)/\sqrt2$ for $m=\pm1$. The coefficients are proportional to these, with a positive factor because the convention requires $\langle SS;10|SS\rangle>0$. For a fixed final $M'$ the squares sum to $M'^2+\tfrac12[2S(S+1)-2M'^2]=S(S+1)$, so

$$C_0=\frac{M}{\sqrt{S(S+1)}},\qquad C_{\pm1}=\mp\sqrt{\frac{(S\mp M)(S\pm M+1)}{2S(S+1)}}.\tag{10}$$

**Reversal.** From (2), $(s^m_{pq})^\dagger=(-1)^ms^{-m}_{qp}$. Let $u^{S'S}$ denote the density for $S\to S'$. Using (8) in both directions,

$$C_m(S,M;S')\,u^{S'S}_{pq}=(-1)^mC_{-m}(S',M';S)\,(u^{SS'}_{qp})^*.\tag{11}$$

Pairs with nonzero $u$ exist for every allowed change of spin. For instance, $s^{1}_{pq}$ turns a state with doubly occupied $q$, empty $p$ and other open shells all $\alpha$ into a high-spin state with one more unit of spin. Because the coefficients do not depend on the pair, (11) implies $C_m(S,M;S')=\kappa(-1)^mC_{-m}(S',M';S)$ with a constant $\kappa$. The squares of the left side, summed over $M$ and $M'$, give $2S'+1$; those of the coefficients on the right give $2S+1$. This fixes $|\kappa|$. For $S'=S-1$, take $M=S$ and $m=-1$: both coefficients are positive while $(-1)^m=-1$, so $\kappa<0$. Exchanging the states inverts $\kappa$, hence it is negative for $S'=S+1$ too. For $S'=S$, the case $m=0$ gives $\kappa=1$. Thus

$$u^{SS'}_{qp}=\kappa\,(u^{S'S}_{pq})^*,\qquad \kappa=(-1)^{S'-S}\sqrt{\frac{2S'+1}{2S+1}}.\tag{12}$$

**Case $S'=S-1$.** Insert (9), with $S$ replaced by $S-1$, into the relation between the coefficients:

$$C_0=-\sqrt{\frac{S^2-M^2}{S(2S+1)}},\qquad C_{\pm1}=\sqrt{\frac{(S\mp M-1)(S\mp M)}{2S(2S+1)}}.\tag{13}$$

## One density gives every element

Equation (8) may be read backwards at any $M,M'$ where the coefficient does not vanish. A convenient choice uses $s^z$, which conserves $M$, at $M=M'=\min(S,S')$:

$$u_{pq}=\frac{\langle S'M|s^z_{pq}|SM\rangle}{C_0(S,M;S')},\qquad M=\min(S,S').\tag{14}$$

The denominators are $1/\sqrt{S+1}$ for $S'=S+1$, $\sqrt{S/(S+1)}$ for $S'=S$, and $-\sqrt{(2S-1)/[S(2S+1)]}$ for $S'=S-1$. All are nonzero in the allowed cases. For $S'=S$ the component $M=0$ cannot serve: by (10) its spin density vanishes whatever $u$ is.

Now insert (8) into (3). For given $M,M'$ only $m=M'-M$ survives. With

$$V_k=\sum_{pq}h^k_{pq}u_{pq},\tag{15}$$

and $V_0,V_{\pm1}$ formed from $V_x,V_y,V_z$ as in (2),

$$\langle S'M'|H|SM\rangle=(-1)^mV_{-m}\,C_m(S,M;S').\tag{16}$$

Written out,

$$\begin{aligned}
m=0:&\quad V_z\,C_0,\\
m=+1:&\quad -\tfrac{1}{\sqrt2}(V_x-iV_y)\,C_{1},\\
m=-1:&\quad +\tfrac{1}{\sqrt2}(V_x+iV_y)\,C_{-1}.
\end{aligned}\tag{17}$$

The element vanishes for $|M'-M|>1$, for $|S'-S|>1$ and for $S=S'=0$. By (12) and the Hermiticity of $h^k$, the vector of the reversed transition is $\kappa V_k^*$, so $\Delta S=-1$ needs no new density.

A measure of the coupling that does not depend on the choice of axes is the sum of squared moduli. For fixed $m$ it requires $R_{mm}=\sum_M C_m(S,M;S')^2$. This is a diagonal element of the operator $R$ obtained by tracing the projector on coupled spin $S'$ over the abstract spin $S$. The projector commutes with the summed spin operators. The partial trace of its commutator with an operator of the traced spin is zero, so $R$ commutes with the ladder operators of the spin 1. Its three diagonal elements are then equal, and as their sum is $2S'+1$, each is $(2S'+1)/3$. Hence

$$\sum_{MM'}|\langle S'M'|H|SM\rangle|^2=\frac{2S'+1}{3}\sum_k|V_k|^2.\tag{18}$$

### Inactive orbitals and real wavefunctions

Suppose orbital $c$ is doubly occupied in both states. For $p\ne c$, $a^\dagger_{c\sigma}a_{p\tau}$ tries to fill an occupied spin orbital and gives zero, while $a^\dagger_{p\sigma}a_{c\tau}$ leaves a hole in $c$ that the other state does not have. For $p=q=c$ the $\alpha$ and $\beta$ occupations cancel in $s^z$. If instead an orbital $v$ is empty in both states, $a_{v\tau}$ gives zero on the ket and $a^\dagger_{v\sigma}$ gives zero acting leftward on the bra. So $u$ has no entries for doubly occupied or empty orbitals, and (15) runs over the active orbitals.

With real orbitals, an operator linear in $\mathbf p=-i\nabla$ with a real coefficient has imaginary integrals. Being Hermitian, $h^k$ is then antisymmetric. With real configuration coefficients $u$ is real, and

$$V_k=\sum_{p<q}h^k_{pq}\,(u_{pq}-u_{qp})\tag{19}$$

is imaginary. For one real multiplet with itself, (12) gives $u_{qp}=u_{pq}$, so $\mathbf V=0$: its components are not split in first order, provided no other multiplet is degenerate with it. The real components of an orbitally degenerate term can couple to each other, and where this coupling is nonzero, as in the $^3P$ term of an atomic p$^2$ configuration, it splits the term in first order. It can also vanish, as it does within the $^2P$ and $^2D$ terms of p$^3$.

### Where the formula stops

The explicit two-electron Breit-Pauli spin-orbit terms are linear in a spin vector, so the $M$ dependence in (16) remains, but their $\mathbf V$ needs a two-particle density. The dipolar spin-spin interaction has rank two in spin and can connect $\Delta S=\pm2$; it lies outside (16). Spin-contaminated states mix several reduced densities and do not obey (8).

## Thioformaldehyde

The example is H$_2$CS with a C–S distance of 1.65 Å along $z$ and one hydrogen moved out of the plane, so that no exact spatial symmetry remains. The two hydrogens still have the same $z$ and nearly the same distance from the C–S axis, 0.94 and 0.95 Å, so an approximate mirror plane through that axis, bisecting the angle between the two C–H bonds as projected on the $xy$ plane, survives, and components of $\mathbf V$ that an exact plane would forbid are small rather than zero. This plane is turned about $11^\circ$ from the $xz$ plane, so the forbidden components are not simply $V_x$ or $V_y$. For S$_0\to$T$_1$ and T$_1\to$T$_2$ the forbidden component is the one perpendicular to the plane, of magnitude $2.0\times10^{-5}$ and $2.5\times10^{-5}$ eV respectively. These are small differences of larger terms, and only their order of magnitude is meaningful: turning the plane by $0.3^\circ$ toward the $xz$ plane changes them to $2.6\times10^{-5}$ and $1.5\times10^{-5}$ eV. For T$_1\to$Q$_1$ the forbidden components are the two in the plane, $V_z$ among them. The geometry is chosen, not optimized. The states come from a complete-active-space configuration interaction with four electrons in four orbitals, built on restricted Hartree-Fock orbitals in the 6-31G basis. The operator, in atomic units, is

$$\mathbf h=\frac{\alpha^2}{2}\sum_A Z_A\frac{\mathbf r_A\times\mathbf p}{r_A^3},\tag{20}$$

where $\alpha$ is the fine-structure constant, $Z_A$ a nuclear charge and $\mathbf r_A$ the position relative to nucleus $A$. Two-electron spin-orbit screening, orbital relaxation and correlation outside the active space are left out, so the values illustrate the algebra and are not predictions for experiment. Nor are they converged in the basis: with cc-pVTZ the three excitation energies below become 2.27, 3.15 and 12.13 eV, and the couplings of 192, 272 and 103 cm$^{-1}$ become 182, 257 and 50 cm$^{-1}$.

Above the singlet S$_0$, the triplets T$_1$ and T$_2$ lie at 2.17 and 3.05 eV, and the quintet Q$_1$ at 11.96 eV. The active orbitals are numbered 1 to 4 in order of orbital energy.

**S$_0\to$T$_1$, $\Delta S=1$.** In (14), $M=0$ and the denominator is 1. Two orbital pairs, 1–2 and 2–3, dominate the $z$ component of (19):

$$\operatorname{Im}V_z=(-0.0393)(0.0800)+(-0.0326)(0.6305)=-0.0237\ \text{eV}.$$

The other components are $\operatorname{Im}V_x=0.001224$ eV and $\operatorname{Im}V_y=0.00025$ eV. By (17) the element to $M'=0$ is $-0.0237i$ eV, and that to $M'=1$ is

$$-\frac{0.00025+0.001224i}{\sqrt2}=-0.00018-0.00087i\ \text{eV}.$$

The real part arises because $-iV_y$ is real when $V_y$ is imaginary. The root of the sum (18) is 0.0238 eV, or 192 cm$^{-1}$.

For T$_1\to$S$_0$, (12) gives $\kappa=-\sqrt3$, and $\kappa V_z^*$ has imaginary part $-\sqrt3\times0.02373=-0.0411$ eV. The larger vector is offset by the smaller coefficients, and the root of the summed squares is again 0.0238 eV.

**T$_1\to$T$_2$, $\Delta S=0$.** Here $u$ is taken at $M=1$, with denominator $1/\sqrt2$. The same two orbital pairs give

$$\operatorname{Im}V_z=(-0.0393)(-0.6707)+(-0.03264)(-0.2234)=0.0337\ \text{eV}.$$

By (10), the elements with $M'=M=1,0,-1$ are $0.0238i$, $0$ and $-0.0238i$ eV. At $M=0$ the computed spin density is zero to rounding, although the largest entry of $u$ is 0.67. The root of the summed squares is 0.0337 eV, or 272 cm$^{-1}$.

**T$_1\to$Q$_1$, $\Delta S=1$.** Now the vector lies mainly along $y$. Pairs 1–4, 3–4 and 1–3 contribute

$$\operatorname{Im}V_y=0.00761+0.00208+0.00001=0.0097\ \text{eV},$$

with $\operatorname{Im}V_x=-0.0019$ eV and a negligible $V_z$. For $m=1$, (9) gives the coefficients $1/\sqrt6$, $1/\sqrt2$ and $1$ from $M=-1,0,1$. The last element is

$$-\frac{0.0097-0.0019i}{\sqrt2}=-0.0069+0.0013i\ \text{eV},$$

and the other two are this number divided by $\sqrt6$ and $\sqrt2$. Of the fifteen elements, the nine with $|m|\le1$ are allowed. The factor $5/3$ in (18) brings the root of the summed squares to 0.0128 eV, or 103 cm$^{-1}$.

As a numerical check, $H$ was also built directly from (1) in a determinant basis, for even and odd electron numbers and for both the molecular operator and a random Hermitian one. Over 626 elements, the largest difference from (16) was $1.2\times10^{-14}$ eV.

## Computed values

```
H2CS, RHF/6-31G orbitals, CASCI(4,4), one-electron spin-orbit term
C position (angstrom): 0.00 0.00 0.00
S position (angstrom): 0.00 0.00 1.65
H position (angstrom): 0.00 0.94 -0.55
H position (angstrom): 0.35 -0.88 -0.55
active orbitals 1-4 are molecular orbitals 11-14
CASCI ground-state energy: -11877.2594 eV
T1 energy above S0: 2.1750 eV
T2 energy above S0: 3.0494 eV
Q1 energy above S0: 11.9553 eV
integrals Im h_pq (eV): p q, x, y, z
1 2 -0.0038280 -0.0007051 -0.0393032
1 3 +0.0008171 -0.0042537 -0.0000052
1 4 -0.0022111 +0.0114740 -0.0000082
2 3 +0.0024444 +0.0004962 -0.0326449
2 4 -0.0149517 -0.0028706 -0.0005248
3 4 +0.0017776 -0.0092864 +0.0000511
u_pq-u_qp (no unit): p q, S0->T1, T1->T2, T1->Q1, T1->S0
1 2 +0.080018 -0.670659 -0.000236 +0.138595
1 3 -0.000003 -0.000074 -0.002208 -0.000005
1 4 +0.000080 -0.000053 +0.663651 +0.000138
2 3 +0.630498 -0.223379 -0.000048 +1.092055
2 4 +0.000747 -0.005285 +0.000057 +0.001293
3 4 +0.000080 +0.000034 -0.224264 +0.000139
S0->T1 extraction: M = 0, coefficient = +1.000000
S0->T1 Im V x,y,z (eV): +0.0012237 +0.0002545 -0.0237279
S0->T1 root of summed squares: 0.0237608 eV = 191.643 cm^-1
T1->T2 extraction: M = 1, coefficient = +0.707107
T1->T2 Im V x,y,z (eV): +0.0021004 +0.0003766 +0.0336540
T1->T2 root of summed squares: 0.0337216 eV = 271.983 cm^-1
T1->Q1 extraction: M = 1, coefficient = +0.707107
T1->Q1 Im V x,y,z (eV): -0.0018679 +0.0097067 -0.0000061
T1->Q1 root of summed squares: 0.0127612 eV = 102.926 cm^-1
T1->S0 extraction: M = 0, coefficient = -0.577350
T1->S0 Im V x,y,z (eV): +0.0021194 +0.0004407 -0.0410979
T1->S0 root of summed squares: 0.0237608 eV = 191.643 cm^-1
elements <S'M+m|H|SM> (eV), columns m = -1, 0, +1; -- = no such state
S0->T1 M=+0: -0.0001799+0.0008653i  +0.0000000-0.0237279i  -0.0001799-0.0008653i
T1->T2 M=-1: --  +0.0000000-0.0237970i  +0.0001883+0.0010502i
T1->T2 M=+0: -0.0001883+0.0010502i  +0.0000000+0.0000000i  +0.0001883+0.0010502i
T1->T2 M=+1: -0.0001883+0.0010502i  +0.0000000+0.0237970i  --
T1->Q1 M=-1: -0.0068637-0.0013208i  +0.0000000-0.0000043i  -0.0028021+0.0005392i
T1->Q1 M=+0: -0.0048534-0.0009339i  +0.0000000-0.0000050i  -0.0048534+0.0009339i
T1->Q1 M=+1: -0.0028021-0.0005392i  +0.0000000-0.0000043i  -0.0068637+0.0013208i
T1->T2 largest spin-density entry at M=0: 1.5e-17 (no unit)
T1->T2 largest reduced-density entry: 0.670747 (no unit)
elements compared, both operators: 626
largest formula-direct difference: 1.2e-14 eV
integral-quadrature relative difference: 1.1e-08
```
